**One-electron Gaussian density: Hartree energy, LSD exchange and their ratio**

For one spin-up electron with density $n(r)=(a/\pi)^{3/2}e^{-ar^2}$, the program tests $E_H=\sqrt{a/(2\pi)}$ and $E_x^{\rm LSD}=-(3/4)^{5/2}(6/\pi)^{1/3}\sqrt{a/\pi}$ in Hartree atomic units. Here $a$ is the density exponent, $E_H$ the Hartree energy and $E_x^{\rm LSD}$ the local spin-density exchange energy. The Hartree formula is asserted against radial quadrature and against an analytic two-electron integral from pyscf, and the exchange formula against libxc energy densities integrated on a grid. Linear scaling of both energies is asserted for a Gaussian, an exponential and a hollow density on a grid that is not rescaled. The output shows $|E_x^{\rm LSD}|/E_H=0.85474$ for $a=0.25$, 1 and 4 bohr$^{-2}$. The exponential and hollow densities give 0.85772 and 0.88009, so the constant depends on shape. With Perdew–Wang LSD correlation included, the ratio varies from 0.947 to 0.896 over the same three exponents.

## Numerical check

```python
# Result under test: for one spin-up electron with density
#   n(r) = (a/pi)^(3/2) exp(-a r^2)      (Hartree atomic units)
# the Hartree energy is E_H = sqrt(a/(2 pi)), the LSD exchange energy is
#   E_x = -(3/4)^(5/2) (6/pi)^(1/3) sqrt(a/pi),
# and |E_x|/E_H is the same for all a, because both energies are multiplied
# by lam when n(r) is replaced by lam^3 n(lam r).
# a: density exponent (bohr^-2); lam: scale factor; E_c: LSD correlation.
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from pyscf import gto
from pyscf.dft import libxc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
r = np.linspace(0.0, 40.0, 200001)   # fixed grid, never rescaled


def integrate(f):
    """Integral over all space of a spherical function on the grid."""
    return trapezoid(4 * np.pi * r**2 * f, r)


def hartree(n):
    """Each shell interacts with the charge enclosed by it."""
    enclosed = cumulative_trapezoid(4 * np.pi * r**2 * n, r, initial=0.0)
    return trapezoid(4 * np.pi * r * n * enclosed, r)


def xc_energy(code, up, down):
    """Energy from the libxc energy per electron."""
    per_electron = libxc.eval_xc(code, np.array([up, down]), spin=1)[0]
    return integrate((up + down) * per_electron)


def gaussian(x, a=1.0):
    return (a / np.pi)**1.5 * np.exp(-a * x**2)


def exponential(x):
    return np.exp(-2 * x) / np.pi


def hollow(x):
    return 2 / (3 * np.pi**1.5) * x**2 * np.exp(-x**2)


def hartree_from_orbital(orbital_exponent):
    """Half the analytic two-electron integral of a normalized s Gaussian."""
    mol = gto.M(atom="H 0 0 0", basis={"H": [[0, [orbital_exponent, 1.0]]]},
                spin=1, verbose=0)
    return 0.5 * mol.intor("int2e").ravel()[0]


# Change of variables to centre and separation, one Cartesian component
x1, x2 = sp.symbols("x1 x2", real=True)
centre, separation = (x1 + x2) / 2, x1 - x2
assert sp.expand(2 * centre**2 + separation**2 / 2 - x1**2 - x2**2) == 0
assert abs(sp.Matrix([centre, separation]).jacobian([x1, x2]).det()) == 1

# The two factors of the Hartree integral, by quadrature
for a in (4.0, 1.0):
    centre_int = quad(lambda s: 4*np.pi*s**2*np.exp(-2*a*s**2), 0, np.inf)[0]
    sep_int = quad(lambda s: 4*np.pi*s*np.exp(-a*s**2/2), 0, np.inf)[0]
    assert abs(centre_int - (np.pi / (2 * a))**1.5) < 1e-7
    assert abs(sep_int - 4 * np.pi / a) < 1e-7

# Closed forms against grid, two-electron integral and libxc
ratio_formula = np.sqrt(2) * 0.75**2.5 * (6 / np.pi)**(1 / 3)
rows = []
for a in (0.25, 1.0, 4.0):
    n = gaussian(r, a)
    zero = np.zeros_like(n)
    e_h = hartree(n)
    e_x = xc_energy("LDA_X", n, zero)
    e_c = xc_energy("LDA_C_PW", n, zero)
    assert abs(integrate(n) - 1) < 1e-7
    assert abs(integrate(r**2 * n) - 3 / (2 * a)) < 1e-6
    assert abs(e_h - np.sqrt(a / (2 * np.pi))) < 1e-6
    assert abs(hartree_from_orbital(a / 2) - np.sqrt(a / (2*np.pi))) < 1e-10
    e_x_formula = -0.75**2.5 * (6 / np.pi)**(1 / 3) * np.sqrt(a / np.pi)
    assert abs(e_x - e_x_formula) < 1e-6
    n43 = integrate(n**(4 / 3))
    assert abs(n43 - 0.75**1.5 * np.sqrt(a / np.pi)) < 1e-6
    assert abs(-e_x / e_h - ratio_formula) < 1e-5
    rows.append((a, e_h, e_x, e_c, n43, np.sqrt(integrate(r**2 * n))))

# If the exponent belongs to the orbital, the Hartree energy is larger
e_h_orbital = hartree_from_orbital(1.0)
assert abs(e_h_orbital - np.sqrt(1 / np.pi)) < 1e-10

# Linear scaling of both energies for three different shapes
shape_ratio = {}
for shape in (gaussian, exponential, hollow):
    n = shape(r)
    assert abs(integrate(n) - 1) < 1e-6
    h_ref, x_ref = hartree(n), xc_energy("LDA_X", n, 0 * n)
    for lam in (0.5, 2.0):
        scaled = lam**3 * shape(lam * r)
        assert abs(integrate(scaled) - 1) < 1e-6
        assert abs(hartree(scaled) - lam * h_ref) < 1e-6
        assert abs(xc_energy("LDA_X", scaled, 0 * n) - lam * x_ref) < 1e-6
    shape_ratio[shape.__name__] = -x_ref / h_ref
assert abs(shape_ratio["exponential"] - shape_ratio["gaussian"]) > 1e-3
assert abs(shape_ratio["hollow"] - shape_ratio["gaussian"]) > 1e-3

# Spin polarization: half up and half down gives weaker exchange
n = gaussian(r)
e_x_unpol = xc_energy("LDA_X", n / 2, n / 2)
e_h1, e_x1 = rows[1][1], rows[1][2]
assert abs(e_x1 / e_x_unpol - 2**(1 / 3)) < 1e-6

# Correlation breaks the linear scaling; for these three exponents it
# partly offsets the remainder (at much smaller a it exceeds it)
xc_ratio = [-(row[2] + row[3]) / row[1] for row in rows]
assert xc_ratio[0] - xc_ratio[1] > 1e-3 and xc_ratio[1] - xc_ratio[2] > 1e-3
for row in rows:
    assert row[3] < 0 < row[1] + row[2] + row[3] < row[1] + row[2]

print("Gaussian density, a = %.2f bohr^-2" % rows[1][0])
print("rms radius = %.4f bohr" % rows[1][5])
print("centre integral = %.5f bohr^3" % centre_int)
print("separation integral = %.5f bohr^2" % sep_int)
print("integral of n^(4/3) = %.5f bohr^-1" % rows[1][4])
print("LSD prefactor (3/4)(6/pi)^(1/3) = %.5f (a.u.)"
      % (0.75 * (6 / np.pi)**(1 / 3)))
for label, value in (("E_H", e_h1), ("E_x LSD", e_x1),
                     ("E_H + E_x LSD", e_h1 + e_x1)):
    print("%s = %.5f hartree = %.3f eV" % (label, value, value * HARTREE_EV))
print("ratio |E_x|/E_H from closed form = %.5f (no unit)" % ratio_formula)
print("E_x, unpolarized formula = %.5f hartree" % e_x_unpol)
print("ratio, unpolarized formula = %.5f (no unit)" % (-e_x_unpol / e_h1))
print("E_H if orbital exponent is 1 bohr^-2 = %.5f hartree" % e_h_orbital)
print("Three exponents (a in bohr^-2, energies in hartree):")
for (a, e_h, e_x, e_c, _, _), q in zip(rows, xc_ratio):
    print("a = %.2f: E_H = %.5f, E_x = %.5f, |E_x|/E_H = %.5f"
          % (a, e_h, e_x, -e_x / e_h))
    print("  E_c = %.5f, E_H+E_x = %.5f, E_H+E_x+E_c = %.5f"
          % (e_c, e_h + e_x, e_h + e_x + e_c))
    print("  |E_x+E_c|/E_H = %.5f (no unit)" % q)
print("Ratio |E_x|/E_H by density shape (no unit):")
for name, value in shape_ratio.items():
    print("  %s: %.5f" % (name, value))
print("no test failed")
```

Running it gives:

```
Gaussian density, a = 1.00 bohr^-2
rms radius = 1.2247 bohr
centre integral = 1.96870 bohr^3
separation integral = 12.56637 bohr^2
integral of n^(4/3) = 0.36645 bohr^-1
LSD prefactor (3/4)(6/pi)^(1/3) = 0.93053 (a.u.)
E_H = 0.39894 hartree = 10.856 eV
E_x LSD = -0.34099 hartree = -9.279 eV
E_H + E_x LSD = 0.05795 hartree = 1.577 eV
ratio |E_x|/E_H from closed form = 0.85474 (no unit)
E_x, unpolarized formula = -0.27065 hartree
ratio, unpolarized formula = 0.67841 (no unit)
E_H if orbital exponent is 1 bohr^-2 = 0.56419 hartree
Three exponents (a in bohr^-2, energies in hartree):
a = 0.25: E_H = 0.19947, E_x = -0.17050, |E_x|/E_H = 0.85474
  E_c = -0.01839, E_H+E_x = 0.02897, E_H+E_x+E_c = 0.01058
  |E_x+E_c|/E_H = 0.94694 (no unit)
a = 1.00: E_H = 0.39894, E_x = -0.34099, |E_x|/E_H = 0.85474
  E_c = -0.02513, E_H+E_x = 0.05795, E_H+E_x+E_c = 0.03282
  |E_x+E_c|/E_H = 0.91773 (no unit)
a = 4.00: E_H = 0.79788, E_x = -0.68199, |E_x|/E_H = 0.85474
  E_c = -0.03292, E_H+E_x = 0.11590, E_H+E_x+E_c = 0.08298
  |E_x+E_c|/E_H = 0.89601 (no unit)
Ratio |E_x|/E_H by density shape (no unit):
  gaussian: 0.85474
  exponential: 0.85772
  hollow: 0.88009
no test failed
```
